**Coupled square-root growth of several reaction layers**

Phase boundaries in a diffusion-limited layered system move as $y_j=2\lambda_j\sqrt t$, where the $\lambda_j$ jointly minimise a function that is convex in them. Its parameters are the diffusivities $\Delta_k$, the composition falls $\delta_k$ across the phases and the jumps $\mu_j$ at the boundaries. The coordinate $y$ counts metal atoms, so swelling of the oxide is included, provided that it is all normal to the surface. The program asserts that a fixed-grid diffusion calculation, with no fronts or square-root law imposed, agrees with the formula within one cell for a three-boundary case and for zirconium in oxygen. It also asserts the link between the convex function and the flux balances, the sign structure of the second derivatives on random cases, and the responses to changed diffusivities and jumps. Further assertions cover the oxygen inventory, the oxide profile in the laboratory frame and the approach to the straight-profile limit. For the rough zirconium parameters at 1473 K and 300 s, the output gives 46.8 µm of oxide and 62.7 µm of alpha-Zr. It also shows that straight profiles overestimate the two growth constants by 13 % and 26 %, and that the self-heating of about 10 K at 300 s corresponds to a shift of about 5 % in them. This figure leaves out the stronger heating earlier in the run, so it understates the effect of reaction heat on the growth up to 300 s.

## Program and output

```python
"""Reactive diffusion with several moving phase boundaries.

Result under test: boundaries move as y_j = 2 lam_j sqrt(t), and the lam_j
are the unique minimum of the convex function
    F = sum_j jump_j lam_j^2 - sum_k D_k span_k ln E_k,
    E_k = erf(lam_k/sqrt(D_k)) - erf(lam_(k-1)/sqrt(D_k)).
Symbols: X = oxygen atoms per metal atom; y = metal atoms per area divided by
the metal density of the unoxidised metal; D_k = diffusivity in y coordinates,
equal to the real diffusivity times (metal density ratio)^2; span_k = fall of X
across phase k; jump_j = fall of X at boundary j; lam_0 = 0, last lam = infinity.
Phases are numbered from the gas side. Example units: cm, s, K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import fsolve
from scipy.special import erfc


def edges_of(lam):
    return np.concatenate(([0.0], lam, [np.inf]))


def erf_width(lam, D, k):
    e = edges_of(lam) / np.sqrt(D[k])
    return erfc(e[k]) - erfc(e[k + 1])


def objective(lam, D, span, jump):
    with np.errstate(all="ignore"):
        logs = [D[k] * span[k] * np.log(erf_width(lam, D, k))
                for k in range(len(D))]
    return np.sum(jump * lam**2) - sum(logs)


def phase_derivatives(lam, D, span):
    """Gradient and Hessian of each phase's own term in F."""
    n = len(lam)
    grad, hess = np.zeros((n + 1, n)), np.zeros((n + 1, n, n))
    edges = edges_of(lam)
    for k in range(n + 1):
        p, q = edges[k] / np.sqrt(D[k]), edges[k + 1] / np.sqrt(D[k])
        width = erf_width(lam, D, k)
        B = 2 / np.sqrt(np.pi) * np.exp(-p * p) / width
        A = 2 / np.sqrt(np.pi) * np.exp(-q * q) / width
        if k > 0:
            grad[k, k - 1] = np.sqrt(D[k]) * span[k] * B
            hess[k, k - 1, k - 1] = span[k] * B * (B - 2 * p)
        if k < n:
            grad[k, k] = -np.sqrt(D[k]) * span[k] * A
            hess[k, k, k] = span[k] * A * (A + 2 * q)
        if 0 < k < n:
            hess[k, k - 1, k] = hess[k, k, k - 1] = -span[k] * A * B
    return grad, hess


def derivatives(lam, D, span, jump):
    g, h = phase_derivatives(lam, D, span)
    return g.sum(0) + 2 * jump * lam, h.sum(0) + 2 * np.diag(jump)


def solve(D, span, jump, start=0.1):
    """Damped Newton search for the minimum of F."""
    lam = start * np.sqrt(min(D)) * np.arange(1, len(D))
    for _ in range(200):
        g, h = derivatives(lam, D, span, jump)
        step = -np.linalg.solve(h, g)
        F0, scale = objective(lam, D, span, jump), 1.0
        for _ in range(60):
            new = lam + scale * step
            if new[0] > 0 and np.all(np.diff(new) > 0):
                if objective(new, D, span, jump) <= F0 + 1e-12 * abs(F0):
                    break
            scale /= 2
        lam = new
        if np.linalg.norm(step) < 1e-11 * np.linalg.norm(lam):
            break
    g, _ = derivatives(lam, D, span, jump)
    assert np.linalg.norm(g) < 1e-8 * np.linalg.norm(2 * jump * lam)
    return lam


def phase_limits(span, jump, x_far):
    """X at the outer and inner edge of each phase."""
    n = len(span)
    outer, inner = np.zeros(n), np.zeros(n)
    inner[-1] = x_far
    for k in range(n - 1, -1, -1):
        outer[k] = inner[k] + span[k]
        if k > 0:
            inner[k - 1] = outer[k] + jump[k - 1]
    return outer, inner


def profile(k, y, t, lam, D, span, outer):
    """Error-function profile of phase k."""
    p = edges_of(lam)[k] / np.sqrt(D[k])
    part = erfc(p) - erfc(y / (2 * np.sqrt(D[k] * t)))
    return outer[k] - span[k] * part / erf_width(lam, D, k)


def simulate(D, span, jump, x_far, h, fine_to, length, times):
    """Conservative explicit diffusion on fixed cells; no fronts imposed.

    The flux is the gradient of U(X), whose slope is D inside a phase and
    zero in the composition gaps between phases.
    """
    w = [h] * int(np.ceil(fine_to / h))
    total = sum(w)
    while total < length:
        w.append(1.08 * w[-1])
        total += w[-1]
    w = np.array(w)
    outer, inner = phase_limits(span, jump, x_far)
    xs, us = [x_far], [0.0]
    for k in range(len(D) - 1, -1, -1):
        xs.append(outer[k])
        us.append(us[-1] + D[k] * span[k])
        if k > 0:
            xs.append(inner[k - 1])
            us.append(us[-1])
    xs, us = np.array(xs), np.array(us)
    X = np.full(len(w), float(x_far))
    flux = np.zeros(len(w) + 1)
    inv_gap = 2 / (w[:-1] + w[1:])
    now, fronts = 0.0, []
    for target in times:
        steps = int(np.ceil((target - now) / (0.33 * h * h / max(D))))
        dt_w = (target - now) / steps / w
        for _ in range(steps):
            u = np.interp(X, xs, us)
            flux[0] = (us[-1] - u[0]) * 2 / h
            flux[1:-1] = (u[:-1] - u[1:]) * inv_gap
            X += dt_w * (flux[:-1] - flux[1:])
        now = target
        fronts.append([np.sum(w * np.clip((X - outer[j + 1]) / jump[j], 0, 1))
                       for j in range(len(jump))])
    return np.array(fronts)


# ---- Test case with three boundaries, dimensionless -----------------------
D4 = np.array([1.0, 0.4, 0.7, 0.9])
span4 = np.array([0.30, 0.25, 0.20, 0.15])
jump4 = np.array([0.20, 0.30, 0.25])
lam4 = solve(D4, span4, jump4)
assert np.allclose(lam4, solve(D4, span4, jump4, start=0.4), rtol=1e-8)
cell4 = 0.01
times4 = np.array([0.25, 1.0])
fronts4 = simulate(D4, span4, jump4, 0.0, cell4, 2.5, 8.0, times4)
expected4 = 2 * np.sqrt(times4)[:, None] * lam4
miss4 = np.max(np.abs(fronts4 - expected4)) / cell4
assert miss4 < 1.0, miss4      # resolution of the fixed grid: one cell

# Gradient of F equals the flux imbalance of the profiles, off the solution.
trial, t_trial, eps = np.array([0.2, 0.45, 0.8]), 1.7, 1e-5
outer4, inner4 = phase_limits(span4, jump4, 0.0)
for j in range(3):
    y = 2 * trial[j] * np.sqrt(t_trial)
    J = [-D4[k] * (profile(k, y + eps, t_trial, trial, D4, span4, outer4)
                   - profile(k, y - eps, t_trial, trial, D4, span4, outer4))
         / (2 * eps) for k in (j, j + 1)]
    imbalance = jump4[j] * trial[j] / np.sqrt(t_trial) - (J[0] - J[1])
    d = eps * np.eye(3)[j]
    slope = (objective(trial + d, D4, span4, jump4)
             - objective(trial - d, D4, span4, jump4)) / (2 * eps)
    assert abs(slope / (2 * np.sqrt(t_trial)) - imbalance) < 1e-7
    curve = (derivatives(trial + d, D4, span4, jump4)[0]
             - derivatives(trial - d, D4, span4, jump4)[0]) / (2 * eps)
    assert np.allclose(curve, derivatives(trial, D4, span4, jump4)[1][j],
                       atol=1e-6)

# Sign structure of the Hessian on random cases, without help from the jumps.
rng = np.random.default_rng(1)
for _ in range(300):
    lam_r = np.cumsum(rng.uniform(0.05, 0.5, 4))
    D_r, span_r = rng.uniform(0.3, 3, 5), rng.uniform(0.05, 1, 5)
    H_r = phase_derivatives(lam_r, D_r, span_r)[1].sum(0)
    assert np.all(H_r.sum(1) > 0) and np.all(np.diag(H_r, 1) < 0)
    assert np.all(np.linalg.eigvalsh(H_r) > 0)
    assert np.all(np.linalg.inv(H_r) > 0)


def diffusivity_response(lam, D, span, jump):
    """d ln lam_i / d ln D_k from the scaling argument."""
    g, h = phase_derivatives(lam, D, span)
    H = derivatives(lam, D, span, jump)[1]
    cols = [np.linalg.solve(H, h[k] @ lam - g[k]) / 2 for k in range(len(D))]
    return np.array(cols).T / lam[:, None]


# Responses compared with repeated solutions at shifted parameters.
response4 = diffusivity_response(lam4, D4, span4, jump4)
for k in range(4):
    f = np.exp(1e-4 * np.eye(4)[k])
    fd = np.log(solve(D4 * f, span4, jump4)
                / solve(D4 / f, span4, jump4)) / 2e-4
    assert np.allclose(fd, response4[:, k], atol=1e-5)
inverse4 = np.linalg.inv(derivatives(lam4, D4, span4, jump4)[1])
for j in range(3):
    d = 1e-4 * np.eye(3)[j]
    fd = (solve(D4, span4, jump4 + d) - solve(D4, span4, jump4 - d)) / 2e-4
    assert np.allclose(fd, -2 * lam4[j] * inverse4[:, j], atol=1e-5)
    assert np.all(fd < 0)

# ---- Example: zirconium in oxygen, rough typical parameters ---------------
T, t_end, half_plate = 1473.0, 300.0, 0.10
swell = np.array([1.5, 1.0, 1.0])       # volume per metal atom, relative
D_real = np.array([2e-6, 1e-7, 1.7e-6])
D = D_real / swell**2
X_out = np.array([2.00, 0.41, 0.04])
X_in = np.array([1.95, 0.11, 0.00])
span, jump = X_out - X_in, X_in[:-1] - X_out[1:]
density, molar_mass = 6.5, 91.22
n0 = density / molar_mass * const.N_A
lam = solve(D, span, jump)
root_t = np.sqrt(t_end)
y_front = 2 * lam * root_t
thick = swell[:2] * np.diff(np.concatenate(([0.0], y_front)))

cell = y_front[0] / 25
fronts = simulate(D, span, jump, 0.0, cell, 1.3 * y_front[1],
                  8 * np.sqrt(D[2] * t_end), [t_end / 4, t_end])
miss = np.max(np.abs(fronts - np.array([y_front / 2, y_front]))) / cell
assert miss < 1.0, miss        # resolution of the fixed grid: one cell

# Oxygen inventory from the profiles against the integrated surface flux.
G1 = np.sqrt(D[0] / np.pi) * span[0] / erf_width(lam, D, 0)
uptake = 2 * G1 * root_t
ends = [0.0, *y_front, y_front[1] + 16 * np.sqrt(D[2] * t_end)]
stock = np.array([quad(lambda y: profile(k, y, t_end, lam, D, span, X_out),
                       ends[k], ends[k + 1], epsabs=1e-13)[0]
                  for k in range(3)])
assert abs(stock.sum() / uptake - 1) < 1e-6


# Swelling: the oxide profile must obey diffusion plus lattice drift in the
# laboratory frame, with the real diffusivity.
def oxide_lab(x, t):
    y1 = 2 * lam[0] * np.sqrt(t)
    y = y1 - (y1 - x) / swell[0]
    return profile(0, y, t, lam, D, span, X_out) / swell[0]


x_surface = y_front[0] * (1 - swell[0])
x_mid = (x_surface + y_front[0]) / 2
dx, dt = 0.05 * thick[0], 1e-3 * t_end
drift = -(swell[0] - 1) * lam[0] / root_t
c_t = (oxide_lab(x_mid, t_end + dt) - oxide_lab(x_mid, t_end - dt)) / (2 * dt)
c_p, c_0, c_m = (oxide_lab(x_mid + s * dx, t_end) for s in (1, 0, -1))
left = c_t + drift * (c_p - c_m) / (2 * dx)
right = D_real[0] * (c_p - 2 * c_0 + c_m) / dx**2
assert abs(left / right - 1) < 1e-3
ds = 1e-3 * thick[0]
lab_flux = -D_real[0] * (oxide_lab(x_surface + ds, t_end)
                         - oxide_lab(x_surface - ds, t_end)) / (2 * ds)
assert abs(lab_flux * root_t / G1 - 1) < 1e-5


# Straight profiles in the two finite layers, error function in the metal.
def straight(D, span, jump, guess):
    def balance(z):
        a, b = z * guess
        w = D * span
        p = b / np.sqrt(D[2])
        tail = np.sqrt(D[2] / np.pi) * span[2] * np.exp(-p * p) / erfc(p)
        mid = w[1] / (2 * (b - a))
        return [(jump[0] * a - w[0] / (2 * a) + mid) / (jump[0] * guess[0]),
                (jump[1] * b - mid + tail) / (jump[1] * guess[1])]
    z, _, flag, message = fsolve(balance, np.ones(2), full_output=True)
    assert flag == 1, message
    return z * guess


lam_straight = straight(D, span, jump, lam)
error_straight = lam_straight / lam - 1
lam_small = solve(D, span / 100, jump)
error_small = straight(D, span / 100, jump, lam_small) / lam_small - 1
assert np.max(np.abs(error_small)) < 0.1 * np.max(np.abs(error_straight))

# Comparison cases.
lam_alone = solve(D[[0, 2]], np.array([span[0], 0.0]), np.array([X_in[0]]))
oxide_alone = swell[0] * 2 * lam_alone[0] * root_t
lam_slow = solve(D * np.array([1, 0.01, 1]), span, jump)
alpha_slow = 2 * (lam_slow[1] - lam_slow[0]) * root_t
assert alpha_slow > 0
lam_fast = solve(D * np.array([1, 1.5, 1]), span, jump)
thick_fast = 2 * root_t * np.array([swell[0] * lam_fast[0],
                                    lam_fast[1] - lam_fast[0]])
response = diffusivity_response(lam, D, span, jump)
assert np.allclose(response.sum(1), 0.5, atol=1e-8)

# Sizes of neglected effects, with rough auxiliary values.
heat_eV, emissivity, activation_eV = 6.0, 0.8, 1.7
pressure_torr, capture = 100.0, 1e-3
O_flux = n0 * G1 / root_t
heat = O_flux * heat_eV * const.e
sigma_cm = const.Stefan_Boltzmann * 1e-4
dT = (T**4 + heat / (emissivity * sigma_cm))**0.25 - T
kB_eV = const.k / const.e
rate_shift = activation_eV * dT / (2 * kB_eV * T**2)
thermal_time = (3 * const.k * n0 * half_plate
                / (4 * emissivity * sigma_cm * T**3))
O2_mass = 2 * 15.999e-3 / const.N_A
arrival = (2 * pressure_torr * const.torr
           / np.sqrt(2 * np.pi * O2_mass * const.k * T) * 1e-4)
supply_ratio = O_flux / (capture * arrival)
supply_time = t_end * supply_ratio**2
X_plane = 2 * profile(2, half_plate, t_end, lam, D, span, X_out)

um = 1e4
print("THREE-BOUNDARY TEST (dimensionless)")
print("D:", D4, " spans:", span4, " jumps:", jump4)
print("lambda:", np.round(lam4, 5))
print("fronts at t=1, formula:", np.round(expected4[1], 4))
print("fronts at t=1, grid   :", np.round(fronts4[1], 4))
print("fronts at t=0.25, grid:", np.round(fronts4[0], 4))
print(f"largest deviation: {miss4:.2f} cells of {cell4}")
print("ZIRCONIUM EXAMPLE (order: oxide, alpha, beta)")
print(f"temperature: {T:.0f} K, time: {t_end:.0f} s")
print("real D (cm2/s):", D_real)
print("D in metal coordinate (cm2/s):", D)
print("O/Zr outer edges:", X_out, " inner edges:", X_in)
print("spans:", np.round(span, 3), " jumps:", np.round(jump, 3))
print(f"oxide swelling ratio: {swell[0]:.2f}")
print(f"Zr density: {density} g/cm3 = {n0:.3e} atoms/cm3")
print(f"lambda_1: {lam[0]:.4e}, lambda_2: {lam[1]:.4e} cm/s^0.5")
print("lambda_1^2/D_oxide, lambda_2^2/D_alpha:",
      np.round(lam**2 / D[:2], 4))
print(f"boundary depths y: {y_front[0]*um:.2f}, {y_front[1]*um:.2f} um")
print("same from grid (um):", np.round(fronts[1] * um, 2))
print("grid at quarter time (um):", np.round(fronts[0] * um, 2))
print(f"largest deviation: {miss:.2f} cells of {cell*um:.3f} um")
print(f"oxide thickness: {thick[0]*um:.2f} um")
print(f"alpha thickness: {thick[1]*um:.2f} um")
print(f"L^2/t oxide: {thick[0]**2/t_end:.3e} cm2/s")
print(f"L^2/t alpha: {thick[1]**2/t_end:.3e} cm2/s")
print(f"oxygen uptake: {uptake*n0:.3e} atoms/cm2")
print(f"mass gain: {uptake*n0*15.999/const.N_A*1e3:.3f} mg/cm2")
print("oxygen shares (%):", np.round(100 * stock / stock.sum(), 2))
print("dln(lambda_1)/dln(D_k):", np.round(response[0], 4))
print("dln(lambda_2)/dln(D_k):", np.round(response[1], 4))
print(f"oxide if metal dissolves no oxygen: {oxide_alone*um:.2f} um")
print("straight-profile error in lambda (%):",
      np.round(100 * error_straight, 2))
print("same error, spans/100 (%):", np.round(100 * error_small, 4))
print(f"alpha thickness with D_alpha/100: {alpha_slow*um:.4f} um")
print("oxide, alpha with 1.5 D_alpha (um):", np.round(thick_fast * um, 2))
print("NEGLECTED EFFECTS at final time")
print(f"heat per O: {heat_eV} eV, emissivity: {emissivity}")
print(f"oxygen flux: {O_flux:.3e} atoms/cm2/s, heat: {heat:.3f} W/cm2")
print(f"self-heating: {dT:.2f} K, thermal time: {thermal_time:.2f} s")
print(f"growth-constant shift: {100*rate_shift:.2f} %"
      f" (activation {activation_eV} eV)")
print(f"O2 pressure: {pressure_torr:.0f} Torr, capture: {capture:.0e}")
print(f"oxygen demand/supply: {supply_ratio:.2e}")
print(f"time when demand equals supply: {supply_time:.2e} s")
print(f"half plate: {half_plate*10:.1f} mm, midplane O/Zr: {X_plane:.2e}")
print("OK")
```

Output:

```
THREE-BOUNDARY TEST (dimensionless)
D: [1.  0.4 0.7 0.9]  spans: [0.3  0.25 0.2  0.15]  jumps: [0.2  0.3  0.25]
lambda: [0.24343 0.3418  0.55705]
fronts at t=1, formula: [0.4869 0.6836 1.1141]
fronts at t=1, grid   : [0.4861 0.6824 1.1139]
fronts at t=0.25, grid: [0.2404 0.3403 0.5572]
largest deviation: 0.31 cells of 0.01
ZIRCONIUM EXAMPLE (order: oxide, alpha, beta)
temperature: 1473 K, time: 300 s
real D (cm2/s): [2.0e-06 1.0e-07 1.7e-06]
D in metal coordinate (cm2/s): [8.88888889e-07 1.00000000e-07 1.70000000e-06]
O/Zr outer edges: [2.   0.41 0.04]  inner edges: [1.95 0.11 0.  ]
spans: [0.05 0.3  0.04]  jumps: [1.54 0.07]
oxide swelling ratio: 1.50
Zr density: 6.5 g/cm3 = 4.291e+22 atoms/cm3
lambda_1: 8.9983e-05, lambda_2: 2.7096e-04 cm/s^0.5
lambda_1^2/D_oxide, lambda_2^2/D_alpha: [0.0091 0.7342]
boundary depths y: 31.17, 93.86 um
same from grid (um): [31.17 93.77]
grid at quarter time (um): [15.53 46.91]
largest deviation: 0.07 cells of 1.247 um
oxide thickness: 46.76 um
alpha thickness: 62.69 um
L^2/t oxide: 7.287e-08 cm2/s
L^2/t alpha: 1.310e-07 cm2/s
oxygen uptake: 3.682e+20 atoms/cm2
mass gain: 9.783 mg/cm2
oxygen shares (%): [71.74 17.84 10.42]
dln(lambda_1)/dln(D_k): [ 0.5952 -0.0722 -0.023 ]
dln(lambda_2)/dln(D_k): [ 0.1294  0.4643 -0.0937]
oxide if metal dissolves no oxygen: 55.24 um
straight-profile error in lambda (%): [12.83 26.  ]
same error, spans/100 (%): [0.185 0.679]
alpha thickness with D_alpha/100: 0.9814 um
oxide, alpha with 1.5 D_alpha (um): [45.24 83.71]
NEGLECTED EFFECTS at final time
heat per O: 6.0 eV, emissivity: 0.8
oxygen flux: 6.137e+17 atoms/cm2/s, heat: 0.590 W/cm2
self-heating: 10.07 K, thermal time: 3.06 s
growth-constant shift: 4.58 % (activation 1.7 eV)
O2 pressure: 100 Torr, capture: 1e-03
oxygen demand/supply: 1.90e-02
time when demand equals supply: 1.08e-01 s
half plate: 1.0 mm, midplane O/Zr: 1.81e-04
OK
```
